# Office hours: thermal scaling of a tunnel junction behind a resistor

**Student:** I want the current through a tunnel junction in series with a resistor. My notes replace the environment by its long-time behaviour. The tunnelling integrand then grows as $|t|^{-2-2/g}$ near $t=0$, which is not integrable. What justifies using a long-time formula there?

**Lecturer:** We shall move the integration path so that it stays away from $t=0$. First, the premises.

1. Both electrodes are normal metals with constant densities of states. Their electrons and the resistor share one temperature $T$.
2. Tunnelling is treated to lowest order in $1/R_T$, where $R_T$ is the tunnel resistance. The environment is in equilibrium before each event.
3. A source of constant voltage $V$ feeds the junction, of capacitance $C$, through an ohmic resistance $R$. For fluctuations the source is a short circuit, so the junction sees $R$ and $C$ in parallel:
$$\operatorname{Re}Z(\omega)=\frac{R}{1+\omega^2\tau^2},\qquad \tau=RC .$$
4. The voltage fluctuations $\delta V$ of this linear circuit are Gaussian with zero mean.

I take $e>0$ and write
$$\beta=\frac1{k_BT},\quad R_K=\frac h{e^2},\quad g=\frac{R_K}{R},\quad \Theta=\frac{k_BT\,RC}{\hbar}.$$
The goal is the limit $\Theta\to0$ at fixed $eV/k_BT$. In that limit $eVRC/\hbar$ tends to zero too.

**Student:** Should $V$ not be reduced by the mean drop $RI$ across the resistor?

**Lecturer:** The current is of first order in $1/R_T$, so that drop is of first order as well. Its effect on $I$ is of second order, which premise 2 omits.

## The rate

**Lecturer:** A tunnelling electron shifts the charge on the junction. The tunnelling operator therefore carries a factor $e^{-i\varphi}$, with $\dot\varphi=e\,\delta V/\hbar$. Let $E$ and $E'$ be the electron energies before and after tunnelling, each measured from the Fermi level of its own side. The environment receives $E+eV-E'$, and the golden rule gives
$$\Gamma(V)=\frac1{e^2R_T}\int dE\,dE'\,f(E)\,[1-f(E')]\,P(E+eV-E'),$$
$$P(\epsilon)=\frac1{2\pi\hbar}\int dt\,e^{i\epsilon t/\hbar}\,\langle e^{i\varphi(t)}e^{-i\varphi(0)}\rangle .$$
The squared matrix elements and the densities of states are contained in $R_T$.

**Student:** Why is $P(\epsilon)$ a probability density for the energy received?

**Lecturer:** Insert environment states $|m\rangle$, $|n\rangle$ with energies $E_m$, $E_n$ and initial weights $p_m$. The time integral gives
$$P(\epsilon)=\sum_{m,n}p_m|\langle n|e^{-i\varphi}|m\rangle|^2\,\delta(\epsilon+E_m-E_n).$$
This is non-negative, and its integral over $\epsilon$ is 1.

With $x=E'-E$, the Fermi functions integrate to
$$\int dE\,f(E)[1-f(E+x)]=\frac{x}{1-e^{-\beta x}},$$
so that
$$\Gamma(V)=\frac1{e^2R_T}\int dx\,\frac{x}{1-e^{-\beta x}}\,P(eV-x).\tag{1}$$
Backward tunnelling carries $e^{+i\varphi}$. A Gaussian phase of zero mean has the same correlator for both signs, so the backward rate is $\Gamma(-V)$ and $I=e[\Gamma(V)-\Gamma(-V)]$.

## The phase correlator

**Student:** And the correlator?

**Lecturer:** For a Gaussian phase whose commutator is a number, $e^Ae^B=e^{A+B}e^{[A,B]/2}$ gives
$$\langle e^{i\varphi(t)}e^{-i\varphi(0)}\rangle=e^{J(t)},\qquad J(t)=\langle[\varphi(t)-\varphi(0)]\varphi(0)\rangle .$$
The fluctuation-dissipation theorem states
$$\int dt\,e^{i\omega t}\langle\delta V(t)\delta V(0)\rangle=\frac{2\hbar\omega\operatorname{Re}Z(\omega)}{1-e^{-\beta\hbar\omega}}.$$
Multiply by $(e/\hbar\omega)^2$ to pass to the phase, and use $e^2/\pi\hbar=2/R_K$:
$$J(t)=2\int_{-\infty}^{\infty}\frac{d\omega}{\omega}\,\frac{\operatorname{Re}Z(\omega)}{R_K}\,\frac{e^{-i\omega t}-1}{1-e^{-\beta\hbar\omega}} .$$
Adding the contributions of $\omega$ and $-\omega$ leaves
$$J(t)=\frac2g\int_0^\infty\frac{d\omega}{\omega(1+\omega^2\tau^2)}\left[\coth a\,(\cos\omega t-1)-i\sin\omega t\right],\quad a=\frac{\beta\hbar\omega}2 .\tag{2}$$
The addition theorem for the cosine compresses this to
$$J(t)=\frac2g\int_0^\infty\frac{d\omega}{\omega(1+\omega^2\tau^2)}\,\frac{\cos(\omega t+ia)-\cosh a}{\sinh a}.\tag{3}$$

**Student:** What did the compression buy?

**Lecturer:** It shows what happens at complex time. Put $t=s-i\beta\hbar/2$ with real $s$. Then $\omega t+ia=\omega s$, and $J$ becomes real and even in $s$:
$$J(s-i\beta\hbar/2)=-\frac2g\,[L+D(s)],\tag{4}$$
$$L=\int_0^\infty\frac{d\omega\,\tanh(a/2)}{\omega(1+\omega^2\tau^2)},\qquad D(s)=\int_0^\infty\frac{d\omega}{\omega(1+\omega^2\tau^2)}\,\frac{1-\cos\omega s}{\sinh a}.$$
I split $\cosh a-\cos\omega s$ into $(\cosh a-1)+(1-\cos\omega s)$ and used $(\cosh a-1)/\sinh a=\tanh(a/2)$.

## Evaluating the two pieces

**Student:** $L$ looks logarithmic. Can you get the constant beside the logarithm?

**Lecturer:** Yes. Set $x=\omega\tau$ and $b=1/(4\Theta)$, so that $a/2=bx$. Expand
$$\tanh y=\sum_{n=0}^\infty\frac{2y}{y^2+\nu_n^2},\qquad \nu_n=(n+\tfrac12)\pi .$$
All terms are positive for $y>0$, so they may be integrated one by one:
$$\int_0^\infty\frac{2b\,dx}{(b^2x^2+\nu_n^2)(1+x^2)}=\pi\left[\frac1{\nu_n}-\frac1{\nu_n+b}\right].$$
The sum is a difference of digamma functions:
$$L=\psi\!\left(\frac12+\frac1{4\pi\Theta}\right)-\psi\!\left(\frac12\right).\tag{5}$$
Now $\psi(\frac12)=-\gamma-2\ln2$, with Euler's constant $\gamma$, and $\psi(\frac12+z)-\ln z\to0$ for $z\to\infty$. Hence
$$L-\left[\ln\frac1{\pi\Theta}+\gamma\right]\to0\qquad(\Theta\to0).$$

For $D$, first drop the factor $1/(1+\omega^2\tau^2)$. Expand $1/\sinh a=2\sum_{n\ge0}e^{-(2n+1)a}$ and use
$$\int_0^\infty\frac{d\omega}\omega(1-\cos\omega s)e^{-c\omega}=\frac12\ln\left(1+\frac{s^2}{c^2}\right),\qquad c=(2n+1)\frac{\beta\hbar}2 .$$
The logarithms add up to the product formula of the hyperbolic cosine:
$$D_0(s)=\sum_{n=0}^\infty\ln\left[1+\frac{4s^2}{(2n+1)^2(\beta\hbar)^2}\right]=\ln\cosh\frac{\pi k_BTs}\hbar .\tag{6}$$

**Student:** You dropped a factor inside an integral. How do I know that this is harmless for every $s$?

**Lecturer:** Bound the difference. We have $1-1/(1+\omega^2\tau^2)\le\omega^2\tau^2$ and $1-\cos\omega s\le2$, so
$$0\le D_0(s)-D(s)\le2\tau^2\int_0^\infty\frac{\omega\,d\omega}{\sinh(\beta\hbar\omega/2)}=2\pi^2\Theta^2,\tag{7}$$
by $\int_0^\infty dx\,x/\sinh x=\pi^2/4$. The bound does not contain $s$. Uniformly in $s$, the ratio of the two sides of
$$e^{J(s-i\beta\hbar/2)}\simeq e^{-2\gamma/g}(\pi\Theta)^{2/g}\left[\cosh\frac{\pi k_BTs}\hbar\right]^{-2/g}\tag{8}$$
tends to 1 as $\Theta\to0$.

## The form at real time

**Student:** My notes have a hyperbolic sine at real time. Are the two consistent?

**Lecturer:** Let us compute $J$ at real $t>0$ from (2), writing $\coth a=1+2/(e^{\beta\hbar\omega}-1)$. There are three parts.

*Thermal part.* Expanding the Bose function in exponentials, as before, gives without the cutoff
$$\int_0^\infty\frac{d\omega}\omega\,\frac{2(1-\cos\omega t)}{e^{\beta\hbar\omega}-1}=\ln\frac{\sinh(\pi k_BTt/\hbar)}{\pi k_BTt/\hbar}.$$
By the same estimate as in (7), the cutoff changes this by at most $2\pi^2\Theta^2/3$.

*Vacuum part.* With $q=t/\tau$ we need $K(q)=\int_0^\infty dx\,(1-\cos qx)/[x(1+x^2)]$. Below $x=1$ write $1/[x(1+x^2)]=1/x-x/(1+x^2)$. The first term gives $\int_0^1dx\,(1-\cos qx)/x=\ln q+\gamma-\mathrm{Ci}(q)$. The non-oscillating remainders are $-\frac12\ln2$ from below $x=1$ and $+\frac12\ln2$ from above, and they cancel. The cosine integral $\mathrm{Ci}(q)$ vanishes for $q\to\infty$, and so do the other oscillating terms, by the Riemann-Lebesgue lemma. Thus $K(q)-\ln q-\gamma\to0$.

*Imaginary part.* Here
$$\int_0^\infty\frac{d\omega\,\sin\omega t}{\omega(1+\omega^2\tau^2)}=\frac\pi2\left(1-e^{-t/\tau}\right)\to\frac\pi2 .$$

Together, for $t\gg RC$ and $\Theta\ll1$,
$$e^{J(t)}\simeq e^{-2\gamma/g}\,e^{-i\pi/g}\left[\frac{\pi k_BT\,RC}{\hbar\sinh(\pi k_BTt/\hbar)}\right]^{2/g}.\tag{9}$$
For negative times use $J(-t)=J(t)^*$.

**Student:** So my notes gave the modulus, and there is also a phase.

**Lecturer:** Right, and the phase connects (9) with (8). At $t=s-i\beta\hbar/2$ one has $i\sinh(\pi k_BTt/\hbar)=\cosh(\pi k_BTs/\hbar)$, and for $t>0$ the factor $i^{-2/g}$ is $e^{-i\pi/g}$.

## Moving the path

**Student:** Now return to my first objection.

**Lecturer:** In $P(\epsilon)$ we shift the path from real $t$ to $t=s-i\beta\hbar/2$. Two things must be checked.

First, let $t=s-iy$ with $0\le y\le\beta\hbar/2$. In (3), $|\cos(\omega t+ia)|\le\cosh(a-\omega y)\le\cosh a$. The integral therefore converges at large $\omega$. At small $\omega$ the numerator is of order $\omega^2$, so it converges there too. Hence $J$ is analytic inside the strip and continuous up to its edges.

Second, the vertical ends must not contribute. The real part of the numerator in (3) is
$$\cos\omega s\,\cosh(a-\omega y)-\cosh a\le-(1-\cos\omega s),$$
so $\operatorname{Re}J\le-(2/g)D(s)$. By (6) and (7), $D(s)\to\infty$ for $|s|\to\infty$, and $e^J$ vanishes at both ends.

The shift turns $e^{i\epsilon t/\hbar}$ into $e^{\beta\epsilon/2}e^{i\epsilon s/\hbar}$. Therefore
$$P(\epsilon)=e^{\beta\epsilon/2}S(\epsilon),\qquad S(\epsilon)=\frac1{2\pi\hbar}\int ds\,e^{J(s-i\beta\hbar/2)}\,e^{i\epsilon s/\hbar}.\tag{10}$$
$S$ is even, because $J$ on the shifted line is real and even. On that line $|t|\ge\beta\hbar/2$, and $\beta\hbar/2=\tau/(2\Theta)\gg\tau$. The path no longer visits the short times that worried you.

**Student:** Does the electron factor in (1) cooperate?

**Lecturer:** It splits in the same way:
$$\frac x{1-e^{-\beta x}}=e^{\beta x/2}\,\frac x{2\sinh(\beta x/2)} .$$
The exponentials in (1) combine to $e^{\beta eV/2}$, which leaves the integral. What remains is
$$Q(V)=\int dx\,\frac x{2\sinh(\beta x/2)}\,S(eV-x),$$
which is even in $V$. Subtracting the backward rate gives
$$I=\frac{2\sinh(eV/2k_BT)}{eR_T}\,Q(V).\tag{11}$$

**Student:** So the hyperbolic sine in the current does not depend on the environment being ohmic?

**Lecturer:** In this derivation it comes from the splitting of both factors, before (8) is used. The resistor enters through $Q$.

## The remaining integral

**Lecturer:** For $p>0$ and real $\kappa$, substitute $w=e^{2u}/(1+e^{2u})$. Then $du=dw/[2w(1-w)]$ and $1/(4\cosh^2u)=w(1-w)$, so Euler's beta integral gives
$$\int_{-\infty}^\infty\frac{e^{i\kappa u}}{\cosh^pu}\,du=2^{p-1}\,\frac{|\Gamma(p/2+i\kappa/2)|^2}{\Gamma(p)} .\tag{12}$$
We use it twice. First take $p=2$, $\kappa=\beta x/\pi$ and $u=\pi k_BTs/\hbar$. With $|\Gamma(1+iy)|^2=\pi y/\sinh\pi y$ this becomes
$$\frac x{2\sinh(\beta x/2)}=\frac1{2\pi\hbar}\int ds\,\frac{(\pi k_BT)^2}{\cosh^2(\pi k_BTs/\hbar)}\,e^{ixs/\hbar}.$$
$Q$ is a convolution of two such transforms, so their time functions multiply:
$$Q(V)=\frac{k_BT}2\int_{-\infty}^\infty du\,\frac{e^{J}}{\cosh^2u}\,e^{ieVu/(\pi k_BT)} .\tag{13}$$
Here $J$ is taken on the shifted line.

**Student:** And then you insert (8), which raises the power from 2 to $2+2/g$.

**Lecturer:** Yes. Using (12) with $p=2+2/g$ and $\kappa=eV/(\pi k_BT)$, then (11), we find
$$\boxed{I=\frac{2k_BT}{eR_T}\,\frac{e^{-2\gamma/g}}{\Gamma(2+2/g)}\left(\frac{2\pi k_BT\,RC}\hbar\right)^{2/g}\sinh\frac{eV}{2k_BT}\,\left|\Gamma\!\left(1+\frac1g+\frac{ieV}{2\pi k_BT}\right)\right|^2}\tag{14}$$
Thus $I/T^{1+2/g}$ depends on $V$ and $T$ through $V/T$.

**Student:** The integral (13) oscillates, so it may be small. Does a small relative error in $e^J$ still give a small relative error in $I$?

**Lecturer:** It does at fixed $eV/k_BT$. If the relative error of (8) is at most $\eta$, then $Q(V)$ is wrong by at most $\eta\,Q_0(0)$, where $Q_0$ follows from (8). The ratio $Q_0(0)/Q_0(V)$ is finite, since the gamma function has no zeros, and it depends on $eV/k_BT$ and $g$. As $\Theta\to0$, $\eta\to0$ and the relative error of $I$ vanishes.

For $V\to0$ we have $\sinh(eV/2k_BT)\to eV/2k_BT$, and
$$G(0)=\frac1{R_T}\,e^{-2\gamma/g}\,\frac{\Gamma(1+1/g)^2}{\Gamma(2+2/g)}\left(\frac{2\pi k_BT\,RC}\hbar\right)^{2/g}\propto T^{2/g}.\tag{15}$$

**Student:** Give me two limits in which I can catch a wrong factor.

**Lecturer:** Let $R\to0$ at fixed $T$, so that $1/g\to0$. Then $(2\pi\Theta)^{2/g}\to1$, the gamma factor becomes $(eV/2k_BT)/\sinh(eV/2k_BT)$, and (14) reduces to $I=V/R_T$.

Next take large $eV/k_BT$ in (14), with $eVRC/\hbar\ll1$. For large $y$, $|\Gamma(x+iy)|^2\simeq2\pi y^{2x-1}e^{-\pi y}$. The temperature cancels:
$$I\simeq\frac V{R_T}\,\frac{e^{-2\gamma/g}}{\Gamma(2+2/g)}\left(\frac{eVRC}\hbar\right)^{2/g}.$$
The voltage exponent $1+2/g$ matches the temperature exponent in front of the scaling function.

## Numbers for an aluminium junction with a chromium resistor

**Student:** Put in a chromium resistor of 3 kΩ and an aluminium junction between 30 and 300 mK.

**Lecturer:** By premise 1 the aluminium is held in the normal state. I assume a junction capacitance of 0.3 fF and a tunnel resistance of 200 kΩ, so the results belong to this model circuit. With $R_K=$ 25.8 kΩ we get $g=$ 8.60 and the exponent $2/g=$ 0.232.

To test the limit $\Theta\to0$, I also evaluate (13) numerically at $V=0$ with the finite-$RC$ expressions for $L$ and $D(s)$ in (4).

| $T$ (mK) | $\Theta$ | $R_TG(0)$ from (15) | $R_TG(0)$ with finite $RC$ |
|---|---|---|---|
| 30 | 0.00353 | 0.287 | 0.287 |
| 100 | 0.0118 | 0.380 | 0.380 |
| 300 | 0.0353 | 0.491 | 0.490 |

The last two columns agree within one percent in each row.

**Student:** Does the finite-$RC$ column follow the power law as well?

**Lecturer:** Its mean logarithmic slope between the lowest and the highest temperature is 0.232, against $2/g=$ 0.232. By (15), cooling from 300 to 30 mK multiplies the zero-bias conductance by 0.586.

For a finite bias take $V=$ 0.05 mV at 100 mK. Then $eV/k_BT=$ 5.80 and $eVRC/\hbar=$ 0.0684. Equation (14) gives a current of 108 pA, and the integral with finite $RC$ gives 108 pA. Without the resistor the same junction would carry $V/R_T=$ 250 pA.